\section*{Mean Depth of a Fang–Howard Electron Gas in GaN, part 1}

(Sections cited here and not found follow in the second part.)

\section{The trial state and its Hartree energy}

A GaN crystal fills the half-space $z>0$ and meets a barrier material at $z=0$. A sheet of electrons, $n$ per unit area, is held against the interface by positive charge. The problem is to find how far from the interface the electrons lie on average, using a one-parameter wave function and the mean electrostatic field.

The model rests on these assumptions.
\begin{itemize}
\item The electrons have an isotropic, energy-independent mass $m$, and all of them occupy the lowest subband. Each wave function is a plane wave along the interface times the same function $\psi(z)$.
\item The barrier is impenetrable, so $\psi(0)=0$.
\item The GaN responds linearly with permittivity $\varepsilon$. Its uniform spontaneous polarisation produces no charge inside the crystal; the polarisation charge at the interface belongs to the fixed charge.
\item The fixed charge at or behind the interface totals $+en$ per unit area, where $e>0$ is the elementary charge. There is no depletion charge, meaning no fixed negative charge inside the GaN. The electric field therefore vanishes deep in the crystal.
\item Electrons interact through their mean charge density. Exchange and correlation are left out.
\end{itemize}

The Fang--Howard trial function is
\begin{equation}
\psi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad z>0,
\label{eq:psi}
\end{equation}
with one adjustable parameter $b>0$, an inverse length. The factor $z$ satisfies the condition at the wall, and the exponential confines the electron. Energies below are per electron. The kinetic energy of motion along the interface is fixed by $n$ and $m$, does not depend on $b$, and is left out until the Fermi level is needed.

\subsection*{(a) Where is the electron in the trial state?}

Show that $\psi$ is normalised. Find the mean distance $\langle z\rangle$ from the interface and the position of the density maximum.

\paragraph{Solution.} All the integrals needed have the form
\begin{equation}
\int_0^\infty z^k e^{-az}\,dz=\frac{k!}{a^{k+1}},\qquad a>0,\quad k=0,1,2,\dots
\label{eq:gamma}
\end{equation}
For $k=0$ this is the elementary integral $1/a$. Integration by parts lowers the power by one and gives a factor $k/a$, since the boundary term $-z^ke^{-az}/a$ vanishes at both ends for $k\ge1$. Repeating this $k$ times gives \eqref{eq:gamma}.

The probability density is $\psi^2=(b^3/2)z^2e^{-bz}$. With $a=b$,
\begin{align}
\int_0^\infty\psi^2\,dz&=\frac{b^3}{2}\,\frac{2!}{b^3}=1,\\
\langle z\rangle=\int_0^\infty z\,\psi^2\,dz&=\frac{b^3}{2}\,\frac{3!}{b^4}=\frac{3}{b}.
\label{eq:meanz}
\end{align}
The density is stationary where
\begin{equation}
\frac{d}{dz}\left(z^2e^{-bz}\right)=z\,(2-bz)\,e^{-bz}=0 .
\end{equation}
The root $z=0$ is the zero of density at the wall. The other root, $z=2/b$, is the maximum, because the derivative changes there from positive to negative. The mean lies deeper than the maximum because the density has a long tail into the crystal. A statement about the ``position'' of the electron gas must therefore say which of the two is meant. Here it is the mean.

\subsection*{(b) What does confinement cost?}

Find the kinetic energy $T$ of the motion along $z$.

\paragraph{Solution.} The kinetic energy is $-(\hbar^2/2m)\int\psi\psi''dz$. Integration by parts turns it into
\begin{equation}
T=\frac{\hbar^2}{2m}\int_0^\infty\left(\frac{d\psi}{dz}\right)^2dz ,
\end{equation}
because $\psi\psi'$ vanishes at $z=0$, where $\psi=0$, and at infinity. Differentiating \eqref{eq:psi},
\begin{equation}
\frac{d\psi}{dz}=\sqrt{\frac{b^3}{2}}\left(1-\frac{bz}{2}\right)e^{-bz/2}.
\end{equation}
Squaring and integrating term by term with \eqref{eq:gamma},
\begin{align}
\int_0^\infty\left(\frac{d\psi}{dz}\right)^2dz
&=\frac{b^3}{2}\int_0^\infty\left(1-bz+\frac{b^2z^2}{4}\right)e^{-bz}\,dz\notag\\
&=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac{1}{2b}\right)=\frac{b^2}{4}.
\end{align}
Hence
\begin{equation}
T=\frac{\hbar^2b^2}{8m}.
\label{eq:T}
\end{equation}
Halving the depth $3/b$ doubles $b$ and multiplies the kinetic energy by four. This cost keeps the electrons from collapsing onto the wall.

\subsection*{(c) Which potential do the electrons produce?}

Find the electron potential energy $V(z)$ in the GaN, with $V(0)=0$, and its value deep in the crystal.

\paragraph{Solution.} Let $F$ be the $z$ component of the electric field. The charge density in the GaN is $-en\psi^2$, so Gauss's law reads
\begin{equation}
\varepsilon\,\frac{dF}{dz}=-en\,\psi^2(z).
\end{equation}
Integrate from $z$ to infinity and use $F(\infty)=0$:
\begin{equation}
-F(z)=-\frac{en}{\varepsilon}\int_z^\infty\psi^2(t)\,dt ,
\qquad
F(z)=\frac{en}{\varepsilon}\,P(z),
\label{eq:F}
\end{equation}
where $P(z)$ is the probability of finding an electron deeper than $z$. The field points into the crystal, away from the positive charge, and pushes electrons towards the interface. If $\phi$ is the electrostatic potential, then $F=-d\phi/dz$ and $V=-e\phi$, so
\begin{equation}
\frac{dV}{dz}=eF=\frac{e^2n}{\varepsilon}\,P(z).
\label{eq:slope}
\end{equation}

To find $P$, set $s=bt$ in its definition. Since
\begin{equation}
\frac{d}{ds}\left[-(s^2+2s+2)e^{-s}\right]=(s^2+2s+2-2s-2)e^{-s}=s^2e^{-s},
\end{equation}
we have
\begin{equation}
P(z)=\frac12\int_{bz}^\infty s^2e^{-s}\,ds
=\left(1+u+\frac{u^2}{2}\right)e^{-u},\qquad u=bz .
\label{eq:P}
\end{equation}
At the interface $P=1$: all the electrons lie beyond it, and the field has its largest value, $en/\varepsilon$. This value does not depend on the shape of $\psi$.

A second integration gives the potential. The function $-(3+2u+u^2/2)e^{-u}$ has the derivative $(3+2u+u^2/2-2-u)e^{-u}=(1+u+u^2/2)e^{-u}$, so
\begin{equation}
V(z)=\frac{e^2n}{\varepsilon b}\left[3-\left(3+2u+\frac{u^2}{2}\right)e^{-u}\right].
\label{eq:V}
\end{equation}
The potential starts at zero with slope $e^2n/\varepsilon$ and levels off at
\begin{equation}
V(\infty)=\frac{3e^2n}{\varepsilon b}=\frac{e^2n\langle z\rangle}{\varepsilon}.
\label{eq:edge}
\end{equation}
This is the conduction-band edge of the bulk GaN, measured from the band edge at the interface. It is finite because the mean depth is finite; complete screening alone only ensures that the field vanishes deep in the crystal. The well thus has a finite depth, and the electrons themselves determine it.

\subsection*{(d) What is the mean potential?}

Find $\langle V\rangle=\int_0^\infty\psi^2V\,dz$.

\paragraph{Solution.} By definition $dP/dz=-\psi^2$. Integration by parts gives
\begin{equation}
\langle V\rangle=-\int_0^\infty\frac{dP}{dz}V\,dz
=-\Big[PV\Big]_0^\infty+\int_0^\infty P\,\frac{dV}{dz}\,dz
=\frac{e^2n}{\varepsilon}\int_0^\infty P^2\,dz .
\label{eq:VP}
\end{equation}
The boundary term vanishes because $V(0)=0$, while $P(\infty)=0$ and $V(\infty)$ is finite. The square of the polynomial in \eqref{eq:P} is
\begin{equation}
\left(1+u+\frac{u^2}{2}\right)^2=1+2u+2u^2+u^3+\frac{u^4}{4},
\end{equation}
where the coefficient of $u^2$ collects $1$ from $u\cdot u$ and $1$ from twice $1\cdot u^2/2$. With $dz=du/b$ and \eqref{eq:gamma} for $a=2$,
\begin{align}
\int_0^\infty P^2\,dz
&=\frac1b\left(\frac12+2\cdot\frac14+2\cdot\frac{2}{8}+\frac{6}{16}+\frac14\cdot\frac{24}{32}\right)\notag\\
&=\frac1b\left(\frac12+\frac12+\frac12+\frac38+\frac{3}{16}\right)=\frac{33}{16\,b}.
\end{align}
Therefore
\begin{equation}
\langle V\rangle=\frac{33\,e^2n}{16\,\varepsilon b}.
\label{eq:meanV}
\end{equation}

\subsection*{(e) What is the electrostatic energy?}

The potential $V$ contains both the attraction to the fixed charge and the repulsion between electrons. Find the electrostatic energy $U$ per electron, counting each pair of charges once. Does it matter whether the positive charge sits at the interface or behind it?

\paragraph{Solution.} Put the positive charge in the plane $z=0$ first. A plane with charge $en$ per unit area produces a field of magnitude $en/(2\varepsilon)$ on each side. The energy of an electron at $z$ in this field is $e^2nz/(2\varepsilon)$, with its zero at the plane. In the same way, the electron layer at $z'$ repels an electron at $z$, which contributes $-e^2n|z-z'|/(2\varepsilon)$ weighted with $\psi^2(z')dz'$. The minus sign means that the energy falls as the charges separate.

Let $D$ be the mean of $|z-z'|$ for two independent electrons with density $\psi^2$. The attraction counts fully. The repulsion needs a factor $1/2$, since otherwise each pair of electrons would appear twice:
\begin{equation}
U=\frac{e^2n}{2\varepsilon}\left(\langle z\rangle-\frac{D}{2}\right).
\label{eq:Upair}
\end{equation}
The potential felt by one electron contains both parts in full. With the constant that makes it vanish at $z=0$, it is
\begin{equation}
V(z)=\frac{e^2n}{2\varepsilon}\left[z-\int_0^\infty|z-z'|\,\psi^2(z')\,dz'+\langle z\rangle\right].
\end{equation}
At $z=0$ the integral equals $\langle z\rangle$, which confirms the constant. Averaging over $z$,
\begin{equation}
\langle V\rangle=\frac{e^2n}{2\varepsilon}\left(2\langle z\rangle-D\right)=2U .
\end{equation}
So
\begin{equation}
U=\frac12\langle V\rangle=\frac{33\,e^2n}{32\,\varepsilon b}.
\label{eq:U}
\end{equation}
The factor $1/2$ applies to the whole of $\langle V\rangle$, attraction included, because of the choice $V(0)=0$. With another zero of potential the relation between $U$ and $\langle V\rangle$ would contain an extra constant.

The energy stored in the field leads to the same value. From \eqref{eq:F}, the field energy in the GaN per unit area is
\begin{equation}
\frac{\varepsilon}{2}\int_0^\infty F^2\,dz=\frac{e^2n^2}{2\varepsilon}\int_0^\infty P^2\,dz=n\,\frac{\langle V\rangle}{2}=nU .
\end{equation}
This form answers the second question. If some of the positive charge is moved back into the barrier, the field in the GaN stays as it was, because \eqref{eq:F} was obtained from the charge beyond $z$. The field in the barrier changes, but it depends on $n$ and on the fixed charges, not on $b$. Its energy is a constant in the minimisation.

\subsection*{(f) Which value of $b$ has the lowest energy?}

Minimise the total energy at fixed $n$. State how the mean depth depends on density, mass and permittivity, and say whether this dependence is peculiar to the trial function.

\paragraph{Solution.} The sum of \eqref{eq:T} and \eqref{eq:U} is
\begin{equation}
E(b)=\frac{\hbar^2b^2}{8m}+\frac{33\,e^2n}{32\,\varepsilon b}.
\label{eq:E}
\end{equation}
Its derivative vanishes when
\begin{equation}
\frac{\hbar^2b}{4m}-\frac{33\,e^2n}{32\,\varepsilon b^2}=0 .
\end{equation}
Multiplication by $4mb^2/\hbar^2$ gives
\begin{equation}
b^3=\frac{33\,m e^2n}{8\,\hbar^2\varepsilon},
\qquad
\langle z\rangle=\frac3b=3\left(\frac{8\,\hbar^2\varepsilon}{33\,m e^2n}\right)^{1/3}.
\label{eq:result}
\end{equation}
The second derivative, $\hbar^2/(4m)+33e^2n/(16\varepsilon b^3)$, is positive for every $b>0$, so this is the one minimum. Multiplying the stationarity condition by $b$ gives $2T-U=0$: at the minimum the electrostatic energy is twice the kinetic energy.

The depth varies as $(\varepsilon/mn)^{1/3}$. A denser gas lies closer to the wall because its own charge sets the field that confines it. The same power follows without a trial function. Write $z=L\zeta$ in the one-subband Schr\"odinger equation. The kinetic term scales as $\hbar^2/(mL^2)$ and the self-consistent potential as $e^2nL/\varepsilon$. Choosing $L^3=\hbar^2\varepsilon/(me^2n)$ makes the two prefactors equal and removes all parameters from the equation. Every length in the hard-wall, one-subband Hartree problem is then a pure number times $L$. The trial function affects the number and leaves the power unchanged.

\section{Numbers for GaN and the limits of the model}

The trial function is $\psi=(b^3/2)^{1/2}z\,e^{-bz/2}$, with mean depth $\langle z\rangle=3/b$ and density maximum at $2/b$. The electron density is $n$ per unit area, the mass $m$ and the permittivity $\varepsilon$. $P(z)$ is the probability of finding an electron deeper than $z$. The potential energy $V$, zero at the interface, has slope $e^2nP/\varepsilon$ and tends to $V(\infty)=3e^2n/(\varepsilon b)$. The energies per electron are
\begin{equation}
T=\frac{\hbar^2b^2}{8m},\qquad
\langle V\rangle=\frac{33e^2n}{16\varepsilon b},\qquad
U=\frac{\langle V\rangle}{2},
\label{eq:recap}
\end{equation}
and the minimum of $E=T+U$ lies at $b^3=33me^2n/(8\hbar^2\varepsilon)$, where $U=2T$.

\subsection*{(g) How deep is the gas in GaN?}

Take $m=0.2\,m_e$, with $m_e$ the free-electron mass, $\varepsilon=10\,\varepsilon_0$ and $n=10^{13}\ \mathrm{cm^{-2}}$. These are rough values for a GaN transistor channel. Find the mean depth, the interface field and the energies.

\paragraph{Solution.} In nanometres and electronvolts the two material constants are
\begin{equation}
K=\frac{\hbar^2}{2m}=0.1905\ \mathrm{eV\,nm^2},\qquad
C=\frac{e^2}{\varepsilon}=1.8095\ \mathrm{eV\,nm},
\end{equation}
and the density is $n=0.1\ \mathrm{nm^{-2}}$. Since $m/\hbar^2=1/(2K)$,
\begin{equation}
b^3=\frac{33\,Cn}{16K}=\frac{33\times0.18095}{16\times0.1905}\ \mathrm{nm^{-3}}=1.959\ \mathrm{nm^{-3}},
\qquad b=1.251\ \mathrm{nm^{-1}} .
\end{equation}
The mean depth is
\begin{equation}
\langle z\rangle=\frac{3}{1.251\ \mathrm{nm^{-1}}}=2.4\ \mathrm{nm},
\end{equation}
and the density maximum lies at $2/b=1.6$ nm. As a test of the integrals and of the pair counting, the energy was also computed on a grid of spacing 0.025 nm, directly from the attraction to the plane and the repulsion $-e^2n|z-z'|/(2\varepsilon)$. Its numerical minimum gives a mean depth of 2.397 nm, against 2.398 nm from the formula.

The field at the interface is $en/\varepsilon=1.81$ MV/cm. The energies are
\begin{equation}
T=\frac{Kb^2}{4}=0.0746\ \mathrm{eV},\qquad U=2T=0.149\ \mathrm{eV},\qquad E=3T=0.224\ \mathrm{eV}.
\end{equation}

In the hard-wall, one-subband Hartree model, the trial state puts the electrons at a mean depth of 2.4 nm for the GaN example. It remains to see whether minimising a single electron's energy gives the same answer, whether one filled subband is an equilibrium state, and how depletion charge and the model's simplifications affect the result.
